# Dose averaging by a triangular scanned slit: a program that tests the result

```python
# Result under test: a triangular scanned slit whose full base spans N pulses
# with independent energy errors averages dose noise like 3N/4 equal pulses:
#   relative dose noise = sigma / sqrt(N_eff),  N_eff = (sum w)^2 / sum w^2 -> 3N/4
# w: slit weight of a pulse (peak 1); sigma: relative energy noise of one pulse;
# phase: position of the first pulse in its step, from 0 to 1.
# The program also sizes effects left out of this model for an ArF scanner.
import numpy as np
from scipy import constants
from scipy.integrate import quad

rng = np.random.default_rng(12345)


def slit_profile(distance, base):
    """Triangular intensity at a distance from the slit centre, peak 1."""
    return np.maximum(0.0, 1.0 - np.abs(distance) / (base / 2))


def pulse_weights(n_pulses, phase):
    positions = (np.arange(n_pulses) + phase) / n_pulses - 0.5
    return slit_profile(positions, 1.0)


def effective_number(weights):
    return weights.sum() ** 2 / np.sum(weights ** 2)


# Integrals of the profile and the bounds on the sums, odd and even N
mean_w = quad(lambda x: float(slit_profile(x, 1.0)), -0.5, 0.5, points=[0])[0]
mean_w2 = quad(lambda x: float(slit_profile(x, 1.0)) ** 2, -0.5, 0.5, points=[0])[0]
assert abs(mean_w - 1 / 2) < 1e-10 and abs(mean_w2 - 1 / 3) < 1e-10
for n in range(1, 121):
    for phase in np.linspace(0, 0.95, 20):
        w = pulse_weights(n, phase)
        assert abs(w.sum() - n / 2) <= 2
        assert abs(np.sum(w ** 2) - n / 3) <= 2
        if n % 2 == 0:
            predicted = 0.75 * n / (1 + (2 - 12 * phase * (1 - phase)) / n ** 2)
            assert abs(w.sum() - n / 2) < 1e-10
            assert abs(effective_number(w) / predicted - 1) < 1e-10
for n in (1000, 1001):
    assert abs(effective_number(pulse_weights(n, 0.3)) / n - 0.75) < 1e-5

# Worked example: rough typical values of an ArF scanner
base_mm, speed_mm_s, rate_hz = 10.0, 600.0, 6000.0
sigma, dose_mj_cm2 = 0.03, 30.0
step_mm = speed_mm_s / rate_hz
N = round(base_mm / step_mm)
assert abs(N * step_mm - base_mm) < 1e-9
n_eff = 0.75 * N
noise = sigma / np.sqrt(n_eff)
peak_pulse_dose = 2 * dose_mj_cm2 / N

# Simulated scans: the wafer point moves under the slit, uniform energy errors
scans = 40000
point_mm = -base_mm / 2 + step_mm * (np.arange(N) + 0.5)
footprint = slit_profile(point_mm, base_mm)
half_range = np.sqrt(3) * sigma
errors = rng.uniform(-half_range, half_range, (scans, N))
doses = peak_pulse_dose * ((1 + errors) @ footprint)
noise_scan = doses.std() / doses.mean()
equal = 1 + rng.uniform(-half_range, half_range, (scans, round(n_eff)))
equal_doses = equal.mean(axis=1)
noise_equal = equal_doses.std() / equal_doses.mean()
assert abs(doses.mean() / dose_mj_cm2 - 1) < 1e-3
# Sampling error of each standard deviation is below 0.4 percent
assert abs(noise_scan / noise - 1) < 0.02
assert abs(noise_equal / noise - 1) < 0.02

# Pulses and scan speed for a chosen noise limit
limit = 0.003
n_needed = int(np.ceil(4 / 3 * (sigma / limit) ** 2))
for phase in np.linspace(0, 0.95, 20):
    enough = sigma / np.sqrt(effective_number(pulse_weights(n_needed, phase)))
    too_few = sigma / np.sqrt(effective_number(pulse_weights(n_needed - 1, phase)))
    assert enough <= limit < too_few
speed_limit = rate_hz * base_mm / n_needed

# Error common to all pulses of one scan
common = 0.002
noise_common = np.hypot(common, noise)
shared = rng.normal(0, common, scans)
doses_common = doses * (1 + shared)
assert abs(doses_common.std() / doses_common.mean() / noise_common - 1) < 0.02

# Correlated pulses: full double sum against the long-slit factor
lag = np.abs(np.subtract.outer(np.arange(N), np.arange(N)))
correlated_noise = {}
for rho in (-0.2, 0.2):
    factor = footprint @ (rho ** lag) @ footprint / np.sum(footprint ** 2)
    assert abs(factor / ((1 + rho) / (1 - rho)) - 1) < 0.01
    correlated_noise[rho] = noise * np.sqrt(factor)

# Mean-dose ripple with firing phase when one more pulse fits in the base
odd_n = N + 1
ripple = max(abs(pulse_weights(odd_n, p).sum() / (odd_n / 2) - 1)
             for p in np.linspace(0, 1, 41))
assert abs(ripple * odd_n ** 2 - 1) < 1e-6

# Photon shot noise in a small square of resist
wavelength_nm, side_nm, absorbed = 193.0, 40.0, 0.1
photon_j = constants.h * constants.c / (wavelength_nm * 1e-9)
photon_ev = photon_j / constants.e
dose_j_nm2 = dose_mj_cm2 * 1e-3 * 1e-14
incident = dose_j_nm2 * side_nm ** 2 / photon_j
absorbed_count = absorbed * incident
shot_noise = 1 / np.sqrt(absorbed_count)
counts = rng.binomial(rng.poisson(incident, scans), absorbed)
assert abs(counts.std() / counts.mean() / shot_noise - 1) < 0.02

# Coherence time of a Gaussian spectrum, tested by a numerical transform
coherence_constant = np.sqrt(2 * np.log(2) / np.pi)
freq = np.linspace(-4, 4, 801)
spectrum = np.exp(-4 * np.log(2) * freq ** 2)
delay = np.linspace(-3, 3, 601)
gamma = np.cos(2 * np.pi * np.outer(delay, freq)) @ spectrum / spectrum.sum()
area = np.sum(gamma ** 2) * (delay[1] - delay[0])
assert abs(area / coherence_constant - 1) < 1e-6

# Temporal speckle contrast of one pulse, tested with random polarized fields;
# a static pattern from the finite size and divergence of the beam is left out
test_ratio, points, samples = 0.02, 400, 8000
times = (np.arange(points) + 0.5) / points
difference = np.subtract.outer(times, times)
bandwidth = coherence_constant / test_ratio
correlation = np.interp(np.abs(difference) * bandwidth, delay, gamma, right=0.0)
values, vectors = np.linalg.eigh(correlation)
root = vectors * np.sqrt(np.clip(values, 0, None))
field = root @ (rng.normal(size=(points, samples))
                + 1j * rng.normal(size=(points, samples)))
energy = np.mean(np.abs(field) ** 2, axis=0)
# Tolerance covers sampling error and the finite pulse length
assert abs(energy.std() / energy.mean() / np.sqrt(test_ratio) - 1) < 0.04

width_pm, pulse_ns = 0.3, 100.0
bandwidth_hz = constants.c * width_pm * 1e-12 / (wavelength_nm * 1e-9) ** 2
coherence_ns = coherence_constant / bandwidth_hz * 1e9
contrast = np.sqrt(coherence_ns / pulse_ns)
speckle_noise = contrast / np.sqrt(n_eff)
local_energy = rng.gamma(1 / contrast ** 2, contrast ** 2, (scans, N))
local_dose = local_energy @ footprint
assert abs(local_dose.std() / local_dose.mean() / speckle_noise - 1) < 0.02

print(f"Integral of w over unit base: {mean_w:.6f}")
print(f"Integral of w^2 over unit base: {mean_w2:.6f}")
print(f"Limit of N_eff/N: {mean_w ** 2 / mean_w2:.6f}")
for n in (4, 10, N):
    print(f"N = {n}: 3N/4 = {0.75 * n:.4f}, N_eff at phase 0 = "
          f"{effective_number(pulse_weights(n, 0)):.4f}, at phase 1/2 = "
          f"{effective_number(pulse_weights(n, 0.5)):.4f}")
print(f"Slit base: {base_mm:.1f} mm")
print(f"Scan speed: {speed_mm_s:.0f} mm/s")
print(f"Repetition rate: {rate_hz:.0f} Hz")
print(f"Step between pulses: {step_mm:.3f} mm")
print(f"Pulses in the base N: {N}")
print(f"Effective number 3N/4: {n_eff:.1f}")
print(f"Mean dose: {dose_mj_cm2:.1f} mJ/cm2")
print(f"Mean pulse dose at slit peak: {peak_pulse_dose:.3f} mJ/cm2")
print(f"Energy noise of one pulse: {100 * sigma:.2f} %")
print(f"Dose noise, formula: {100 * noise:.4f} %")
print(f"Dose noise, formula: {dose_mj_cm2 * noise:.4f} mJ/cm2")
print(f"Dose noise, simulated triangular scans: {100 * noise_scan:.4f} %")
print(f"Dose noise, {round(n_eff)} equal pulses simulated: {100 * noise_equal:.4f} %")
print(f"Number of simulated exposures: {scans}")
print(f"Dose noise if all N weighed equally: {100 * sigma / np.sqrt(N):.4f} %")
print(f"Chosen noise limit: {100 * limit:.2f} %")
print(f"Pulses needed for the limit: {n_needed}")
print(f"Highest scan speed for the limit: {speed_limit:.1f} mm/s")
print(f"Common energy error: {100 * common:.2f} %")
print(f"Dose noise with common error: {100 * noise_common:.4f} %")
for rho, value in correlated_noise.items():
    print(f"Dose noise at neighbour correlation {rho:+.1f}: {100 * value:.4f} %")
print(f"Largest mean-dose ripple at N = {odd_n}: {100 * ripple:.4f} %")
print(f"Wavelength: {wavelength_nm:.0f} nm")
print(f"Photon energy: {photon_ev:.3f} eV")
print(f"Side of resist square: {side_nm:.0f} nm")
print(f"Incident photons in the square: {incident:.4g}")
print(f"Absorbed fraction: {absorbed:.2f}")
print(f"Absorbed photons in the square: {absorbed_count:.4g}")
print(f"Photon shot noise: {100 * shot_noise:.3f} %")
print(f"Spectral width (full width at half maximum): {width_pm:.2f} pm")
print(f"Spectral width in frequency: {bandwidth_hz / 1e9:.3f} GHz")
print(f"Coherence time: {coherence_ns:.4f} ns")
print(f"Pulse length: {pulse_ns:.0f} ns")
print(f"Temporal speckle contrast of one pulse, polarized light at a point: {100 * contrast:.3f} %")
print(f"Temporal speckle noise after the scan, polarized light at a point: {100 * speckle_noise:.3f} %")
print("all assertions hold")
```

Output:

```
Integral of w over unit base: 0.500000
Integral of w^2 over unit base: 0.333333
Limit of N_eff/N: 0.750000
N = 4: 3N/4 = 3.0000, N_eff at phase 0 = 2.6667, at phase 1/2 = 3.2000
N = 10: 3N/4 = 7.5000, N_eff at phase 0 = 7.3529, at phase 1/2 = 7.5758
N = 100: 3N/4 = 75.0000, N_eff at phase 0 = 74.9850, at phase 1/2 = 75.0075
Slit base: 10.0 mm
Scan speed: 600 mm/s
Repetition rate: 6000 Hz
Step between pulses: 0.100 mm
Pulses in the base N: 100
Effective number 3N/4: 75.0
Mean dose: 30.0 mJ/cm2
Mean pulse dose at slit peak: 0.600 mJ/cm2
Energy noise of one pulse: 3.00 %
Dose noise, formula: 0.3464 %
Dose noise, formula: 0.1039 mJ/cm2
Dose noise, simulated triangular scans: 0.3476 %
Dose noise, 75 equal pulses simulated: 0.3462 %
Number of simulated exposures: 40000
Dose noise if all N weighed equally: 0.3000 %
Chosen noise limit: 0.30 %
Pulses needed for the limit: 134
Highest scan speed for the limit: 447.8 mm/s
Common energy error: 0.20 %
Dose noise with common error: 0.4000 %
Dose noise at neighbour correlation -0.2: 0.2829 %
Dose noise at neighbour correlation +0.2: 0.4242 %
Largest mean-dose ripple at N = 101: 0.0098 %
Wavelength: 193 nm
Photon energy: 6.424 eV
Side of resist square: 40 nm
Incident photons in the square: 4.664e+05
Absorbed fraction: 0.10
Absorbed photons in the square: 4.664e+04
Photon shot noise: 0.463 %
Spectral width (full width at half maximum): 0.30 pm
Spectral width in frequency: 2.415 GHz
Coherence time: 0.2751 ns
Pulse length: 100 ns
Temporal speckle contrast of one pulse, polarized light at a point: 5.245 %
Temporal speckle noise after the scan, polarized light at a point: 0.606 %
all assertions hold
```
